# Spherical cap area from N points: random sampling and Fibonacci lattices: test program

```python
"""
Area of a spherical cap estimated as 4*pi*K/N, K = number of N points inside.
Result under test (rms error at fixed angular radius theta):
  independent random points      : 4*pi*sqrt(p(1-p)/N),  p = (1-cos theta)/2
  one random point per equal cell: 4*pi*sqrt(D*sin(theta)/sqrt(pi)) * N**(-3/4)
  Fibonacci lattice, cap centres averaged: same power -3/4, smaller constant
D = mean distance of two random points in a unit square.
a = sqrt(4*pi/N) is the side of a cell.  Areas are in steradians (sr).
Exceptions tested too: caps centred on the axis of a Fibonacci lattice (error
at most half a point) and of a ring grid (error of order N**(-1/2)).
"""
import numpy as np
from scipy.integrate import dblquad
from scipy.spatial import cKDTree

rng = np.random.default_rng(12345)
golden = (1 + np.sqrt(5)) / 2
theta = np.pi / 3
cos_t, sin_t = np.cos(theta), np.sin(theta)
p = (1 - cos_t) / 2
sizes = np.array([250, 1000, 4000, 16000, 64000])


def to_xyz(z, phi):
    s = np.sqrt(np.maximum(0.0, 1 - z * z))
    return np.column_stack((s * np.cos(phi), s * np.sin(phi), z))


def random_directions(n):
    return to_xyz(rng.uniform(-1, 1, n), rng.uniform(0, 2 * np.pi, n))


def fibonacci(n):
    i = np.arange(n)
    return to_xyz(1 - (2 * i + 1) / n, 2 * np.pi * ((i / golden) % 1.0))


def ring_partition(n):
    """Equal-area, nearly square cells: cumulative counts and cells per ring."""
    rings = int(round(np.sqrt(np.pi * n) / 2))
    edges = np.rint(n * (1 - np.cos(np.pi * np.arange(rings + 1) / rings)) / 2)
    edges = edges.astype(int)
    return edges, np.diff(edges)


def points_in_cells(n, offset_z, offset_phi):
    """One point per cell; offsets in [0,1) give its place inside the cell."""
    edges, per_ring = ring_partition(n)
    m = np.repeat(per_ring, per_ring)
    start = np.repeat(edges[:-1], per_ring)
    place = np.arange(n) - start
    z = 1 - 2 * (start + m * offset_z) / n
    return to_xyz(z, 2 * np.pi * (place + offset_phi) / m)


def count_errors(points, centres):
    """K - N p for caps of radius theta about each centre."""
    out = []
    for block in np.array_split(centres, max(1, len(centres) // 100)):
        inside = points @ block.T > cos_t
        out.append(np.count_nonzero(inside, axis=0) - len(points) * p)
    return np.concatenate(out)


def rms(x):
    return np.sqrt(np.mean(np.asarray(x) ** 2))


def exponent(errors):
    return np.polyfit(np.log(sizes), np.log(errors), 1)[0]


# Mean distance in a unit square: closed form against direct quadrature
D = (2 + np.sqrt(2) + 5 * np.log(1 + np.sqrt(2))) / 15
D_quad = dblquad(lambda v, u: 4 * (1 - u) * (1 - v) * np.hypot(u, v),
                 0, 1, 0, 1)[0]
assert abs(D - D_quad) < 1e-6

# Direction average of the integral of q(1-q) over the offset of a straight cut,
# with q from the area of the square on one side of the cut
angles = (np.arange(200) + 0.5) * np.pi / 400
t = (np.arange(4000) + 0.5) * 1.5 / 4000
cut_integrals = []
for angle in angles:
    c, s = np.cos(angle), np.sin(angle)
    ramp = lambda x: np.maximum(x, 0.0) ** 2
    q = (ramp(t) - ramp(t - c) - ramp(t - s) + ramp(t - c - s)) / (2 * c * s)
    cut_integrals.append(np.sum(q * (1 - q)) * 1.5 / 4000)
cut_mean = np.mean(cut_integrals)
assert abs(cut_mean - D / np.pi) < 1e-4

# Number of cells cut by the rim: walk along the rim and list the cells visited
n_cut = 4000
edges, per_ring = ring_partition(n_cut)
turn = np.linspace(0, 2 * np.pi, 20000, endpoint=False)
visited = []
for centre in random_directions(100):
    helper = np.eye(3)[np.argmin(np.abs(centre))]
    e1 = np.cross(centre, helper)
    e1 /= np.linalg.norm(e1)
    e2 = np.cross(centre, e1)
    rim = (cos_t * centre + sin_t * (np.outer(np.cos(turn), e1)
                                   + np.outer(np.sin(turn), e2)))
    ring = np.searchsorted(edges, n_cut * (1 - rim[:, 2]) / 2, side="right") - 1
    ring = np.clip(ring, 0, len(per_ring) - 1)
    fraction = (np.arctan2(rim[:, 1], rim[:, 0]) / (2 * np.pi)) % 1.0
    place = np.minimum((fraction * per_ring[ring]).astype(int),
                       per_ring[ring] - 1)
    visited.append(len(np.unique(edges[ring] + place)))
cells_cut = np.mean(visited)
cells_formula = 4 / np.sqrt(np.pi) * sin_t * np.sqrt(n_cut)
assert abs(cells_cut / cells_formula - 1) < 0.04

# Nearest neighbours in the Fibonacci lattice away from the poles
n_near = 64000
lattice = fibonacci(n_near)
near = cKDTree(lattice).query(lattice, k=2)[0][:, 1]
near = near[np.abs(lattice[:, 2]) < 0.9] / np.sqrt(4 * np.pi / n_near)
near_low = np.sqrt(2 / np.sqrt(5))
assert abs(near.min() - near_low) < 0.01 and abs(near.max() - 1) < 0.01

# Rms errors of the three point sets
random_err, cell_err, fib_err, fib_max = [], [], [], []
centres = random_directions(2000)
for n in sizes:
    axis = np.array([[1.0, 0.0, 0.0]])
    deviations = [count_errors(random_directions(n), axis)[0]
                  for _ in range(300)]
    random_err.append(4 * np.pi * rms(deviations) / n)
    deviations = [count_errors(points_in_cells(n, rng.random(n), rng.random(n)),
                               random_directions(10)) for _ in range(200)]
    cell_err.append(4 * np.pi * rms(deviations) / n)
    deviations = count_errors(fibonacci(n), centres)
    fib_err.append(4 * np.pi * rms(deviations) / n)
    fib_max.append(np.max(np.abs(deviations)))
random_err, cell_err, fib_err = map(np.array, (random_err, cell_err, fib_err))

random_formula = 4 * np.pi * np.sqrt(p * (1 - p) / sizes)
cell_const = 4 * np.pi * np.sqrt(D * sin_t / np.sqrt(np.pi))
cell_formula = cell_const * sizes ** -0.75
# 300 samples give an rms with about 4 percent statistical uncertainty
assert np.all(np.abs(random_err / random_formula - 1) < 0.20)
# 2000 samples: about 2 percent, plus curvature and polar cells at small N
assert np.all(np.abs(cell_err / cell_formula - 1) < 0.10)
slope_random, slope_cell, slope_fib = map(exponent,
                                          (random_err, cell_err, fib_err))
assert abs(slope_random + 0.5) < 0.04
assert abs(slope_cell + 0.75) < 0.04
assert abs(slope_fib + 0.75) < 0.05
kappa = (fib_err / cell_formula) ** 2
fib_scaled = fib_err * sizes ** 0.75
assert fib_scaled.max() / fib_scaled.min() < 1.3
assert np.all(kappa < 1)
assert np.all(np.array(fib_max) < 4 / np.sqrt(np.pi) * sin_t * np.sqrt(sizes))

# Polar caps, cos(theta) uniform between cos 90 deg and cos 30 deg
z_rim = (np.arange(20000) + 0.5) / 20000 * np.cos(np.pi / 6)
mean_sin2 = np.mean(1 - z_rim ** 2)


def polar_errors(points):
    z_sorted = np.sort(points[:, 2])
    inside = len(points) - np.searchsorted(z_sorted, z_rim, side="right")
    return inside - len(points) * (1 - z_rim) / 2


fib_polar = [np.max(np.abs(polar_errors(fibonacci(n)))) for n in sizes]
ring_err = np.array([4 * np.pi * rms(polar_errors(points_in_cells(n, 0.5, 0.5)))
                     / n for n in sizes])
ring_formula = 4 * np.pi * np.sqrt(np.pi * mean_sin2 / 12 / sizes)
slope_ring = exponent(ring_err)
assert max(fib_polar) < 0.5 + 1e-6
assert np.all(np.abs(ring_err[2:] / ring_formula[2:] - 1) < 0.10)
assert abs(slope_ring + 0.5) < 0.05

# One definite cap, and points needed for a chosen accuracy
one_centre = np.array([[1.0, 2.0, 2.0]]) / 3
n_one = 4000
one_dev = count_errors(fibonacci(n_one), one_centre)[0]
one_count = one_dev + n_one * p
target = 1e-3
need_random = (4 * np.pi) ** 2 * p * (1 - p) / target ** 2
fib_const = np.exp(np.mean(np.log(fib_scaled)))
need_fib = (fib_const / target) ** (4 / 3)

print(f"cap radius theta = {np.degrees(theta):.1f} deg, fraction p = {p:.4f}")
print(f"exact cap area = {4 * np.pi * p:.6f} sr")
print(f"mean distance in unit square D = {D:.5f} (quadrature {D_quad:.5f})")
print(f"cut integral, direction mean = {cut_mean:.5f}; D/pi = {D / np.pi:.5f}")
print(f"cells cut by rim, N={n_cut}: counted {cells_cut:.1f}, "
      f"formula {cells_formula:.1f}")
print(f"Fibonacci neighbour distance / a, N={n_near}, |z|<0.9:")
print(f"  found {near.min():.4f} to {near.max():.4f}; "
      f"formula {near_low:.4f} to {1.0:.4f}")
print("rms area error in sr, random points: N, found, formula")
for n, e, f in zip(sizes, random_err, random_formula):
    print(f"  {n:6d}  {e:.6f}  {f:.6f}")
print("rms area error in sr, one random point per cell: N, found, formula")
for n, e, f in zip(sizes, cell_err, cell_formula):
    print(f"  {n:6d}  {e:.6f}  {f:.6f}")
print("Fibonacci: N, rms area error in sr, kappa, largest |K-Np| in points")
for n, e, k, m in zip(sizes, fib_err, kappa, fib_max):
    print(f"  {n:6d}  {e:.6f}  {k:.3f}  {m:.1f}")
print(f"fitted exponent, random points       = {slope_random:.3f}")
print(f"fitted exponent, one point per cell  = {slope_cell:.3f}")
print(f"fitted exponent, Fibonacci lattice   = {slope_fib:.3f}")
print(f"constant c in c*N^(-3/4): per cell {cell_const:.3f} sr, "
      f"Fibonacci {fib_const:.3f} sr")
print("polar caps, theta 30 to 90 deg:")
print(f"  Fibonacci, largest |K-Np| over all N = {max(fib_polar):.4f} points")
print("  ring grid: N, rms area error in sr, formula")
for n, e, f in zip(sizes, ring_err, ring_formula):
    print(f"  {n:6d}  {e:.6f}  {f:.6f}")
print(f"  ring grid, fitted exponent = {slope_ring:.3f}")
print(f"cap about (1,2,2)/3, Fibonacci N={n_one}: K = {one_count:.0f}, "
      f"Np = {n_one * p:.0f}")
print(f"  area estimate = {4 * np.pi * one_count / n_one:.6f} sr, "
      f"error = {4 * np.pi * one_dev / n_one:.6f} sr")
print(f"N for rms error {target:.3f} sr: random {need_random:.2e}, "
      f"Fibonacci {need_fib:.2e}")
print("checks complete")
```

It prints:

```
cap radius theta = 60.0 deg, fraction p = 0.2500
exact cap area = 3.141593 sr
mean distance in unit square D = 0.52141 (quadrature 0.52141)
cut integral, direction mean = 0.16597; D/pi = 0.16597
cells cut by rim, N=4000: counted 122.7, formula 123.6
Fibonacci neighbour distance / a, N=64000, |z|<0.9:
  found 0.9457 to 0.9997; formula 0.9457 to 1.0000
rms area error in sr, random points: N, found, formula
     250  0.321109  0.344144
    1000  0.178338  0.172072
    4000  0.086713  0.086036
   16000  0.044020  0.043018
   64000  0.022155  0.021509
rms area error in sr, one random point per cell: N, found, formula
     250  0.099812  0.100884
    1000  0.034208  0.035668
    4000  0.012653  0.012610
   16000  0.004369  0.004458
   64000  0.001625  0.001576
Fibonacci: N, rms area error in sr, kappa, largest |K-Np| in points
     250  0.065345  0.420  4.5
    1000  0.024594  0.475  7.0
    4000  0.008119  0.415  10.0
   16000  0.003046  0.467  15.0
   64000  0.001036  0.432  20.0
fitted exponent, random points       = -0.487
fitted exponent, one point per cell  = -0.742
fitted exponent, Fibonacci lattice   = -0.749
constant c in c*N^(-3/4): per cell 6.343 sr, Fibonacci 4.212 sr
polar caps, theta 30 to 90 deg:
  Fibonacci, largest |K-Np| over all N = 0.5000 points
  ring grid: N, rms area error in sr, formula
     250  0.353640  0.352172
    1000  0.175767  0.176086
    4000  0.088184  0.088043
   16000  0.044038  0.044021
   64000  0.022036  0.022011
  ring grid, fitted exponent = -0.500
cap about (1,2,2)/3, Fibonacci N=4000: K = 999, Np = 1000
  area estimate = 3.138451 sr, error = -0.003142 sr
N for rms error 0.001 sr: random 2.96e+07, Fibonacci 6.80e+04
checks complete
```
